# Screened binding of two lanthanum acceptors to a vacancy in hafnia: test program

```python
# Result under test: two La acceptors (charge -1 each) next to one oxygen
# vacancy (charge +2) in fluorite hafnia have the screened Coulomb binding
#     E_b = K/(eps*a) * (16/sqrt(3) - sqrt(2)),  K = e^2/(4 pi eps0).
# a: cubic lattice constant (nm); eps: static relative permittivity.
# Energies are in eV, lengths in nm; positive binding means bound.
# Neglected effects are sized with rough typical or trial parameters.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc

K = const.e / (4 * np.pi * const.epsilon_0) * 1e9
KB = const.k / const.e
a, eps = 0.51, 20.0
eps_inf = 4.5
la_fraction = 0.0625
T_anneal, T_use = 900.0, 358.0
field_MV_cm = 2.0
outward_shift = 0.01


def screened_pair(r):
    return K / (eps * r)


def cluster_energy(positions, charges, pair=screened_pair):
    return sum(charges[i] * charges[j]
               * pair(np.linalg.norm(positions[i] - positions[j]))
               for i, j in itertools.combinations(range(len(charges)), 2))


# Build the cation lattice and find the neighbours of the vacancy.
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
cells = np.array(list(itertools.product(range(-3, 4), repeat=3)))
cations = a * (cells[:, None, :] + fcc[None, :, :]).reshape(-1, 3)
vacancy = a * np.array([.25, .25, .25])
distance = np.linalg.norm(cations - vacancy, axis=1)
r_near = distance.min()
corners = cations[distance < r_near + 1e-6]
edges = [np.linalg.norm(p - q) for p, q in itertools.combinations(corners, 2)]
d_la = edges[0]
assert len(corners) == 4 and np.allclose(edges, a / np.sqrt(2))
assert abs(r_near - np.sqrt(3) * a / 4) < 1e-12

# Direct pair sum against the closed form.
la1, la2 = np.zeros(3), a * np.array([.5, .5, 0])
charges = [2, -1, -1]
cluster = [vacancy, la1, la2]
binding = -cluster_energy(cluster, charges)
closed_form = K / (eps * a) * (16 / np.sqrt(3) - np.sqrt(2))
assert abs(binding - closed_form) < 1e-10
assert abs(binding - 1.1) < 0.05
attraction = 4 * screened_pair(r_near)
repulsion = screened_pair(d_la)
first_la = 2 * screened_pair(r_near)
second_la = first_la - repulsion

# Work against the force when the second La is carried away.
direction = (la2 - vacancy) / r_near


def pull_force(s):
    point = la2 + s * direction
    total = 0.0
    for source, charge in ((vacancy, 2), (la1, -1)):
        vector = point - source
        total += charge * K / eps * vector @ direction / np.linalg.norm(vector)**3
    return total


removal_work = quad(pull_force, 0, np.inf, epsabs=1e-10)[0]
assert abs(removal_work - second_la) < 1e-7


# Field energy in Fourier space, for uniform and for nonlocal screening.
def fourier_pair(r, high_k_eps, length):
    def inverse_eps(k):
        q = (k * length)**2
        return 1 / eps + (1 / high_k_eps - 1 / eps) * q / (1 + q)
    cut = 1 / length
    low = quad(lambda k: np.sin(k * r) * inverse_eps(k) / k, 0, cut)[0]
    high = quad(lambda k: inverse_eps(k) / k, cut, np.inf,
                weight='sin', wvar=r)[0]
    return 2 * K / (np.pi * r) * (low + high)


def nonlocal_pair(r, length):
    return K / r * (1 / eps + (1 / eps_inf - 1 / eps) * np.exp(-r / length))


screening_lengths = (0.05, 0.10)
nonlocal_binding = []
for length in screening_lengths:
    for r in (r_near, d_la):
        assert abs(fourier_pair(r, eps, length) - screened_pair(r)) < 1e-5
        assert abs(fourier_pair(r, eps_inf, length)
                   - nonlocal_pair(r, length)) < 1e-5
    nonlocal_binding.append(-cluster_energy(
        cluster, charges, lambda r, s=length: nonlocal_pair(r, s)))
assert binding < nonlocal_binding[0] < nonlocal_binding[1]


# Ewald potential of a unit charge, its images and a neutral background.
images = np.array(list(itertools.product((-1, 0, 1), repeat=3)))
waves = np.array([m for m in itertools.product(range(-8, 9), repeat=3) if any(m)])


def periodic_potential(displacement, box):
    alpha = 5 / box
    displacement = displacement - box * np.round(displacement / box)
    r = np.linalg.norm(displacement + box * images, axis=1)
    other = r > 1e-9
    value = np.sum(erfc(alpha * r[other]) / r[other])
    if not other.all():
        value -= 2 * alpha / np.sqrt(np.pi)
    k = 2 * np.pi / box * waves
    k2 = np.sum(k * k, axis=1)
    value += 4 * np.pi / box**3 * np.sum(
        np.exp(-k2 / (4 * alpha**2)) / k2 * np.cos(k @ displacement))
    return value - np.pi / (box**3 * alpha**2)


# A large periodic cell must recover the isolated neutral cluster.
box = 8 * a
self_term = periodic_potential(np.zeros(3), box)
periodic_energy = 0.5 * sum(q * q for q in charges) * self_term
for i, j in itertools.combinations(range(3), 2):
    periodic_energy += charges[i] * charges[j] * periodic_potential(
        cluster[i] - cluster[j], box)
periodic_energy *= K / eps
dipole = sum(q * p for q, p in zip(charges, cluster))
dipole_term = -2 * np.pi * K * (dipole @ dipole) / (3 * eps * box**3)
ewald_binding = -(periodic_energy - dipole_term)
assert abs(ewald_binding - binding) < 2e-5

# Compare La positions around an isolated vacancy.
nearby = cations[distance < 1.2 * a]
pair_bindings = np.array([-cluster_energy([vacancy, p, q], charges)
                          for p, q in itertools.combinations(nearby, 2)])
assert abs(pair_bindings.max() - binding) < 1e-10
assert np.sum(pair_bindings > binding - 1e-8) == 6
next_best = pair_bindings[pair_bindings < binding - 1e-8].max()
r_second = distance[distance > r_near + 1e-6].min()
second_shell = cations[np.abs(distance - r_second) < 1e-6]
second_shell_binding = max(-cluster_energy([vacancy, p, q], charges)
                           for p, q in itertools.combinations(second_shell, 2))
assert second_shell_binding < binding

# All La arrangements in a doped periodic cell with 32 cation sites.
# The mean-minus-lowest energy depends strongly on the cell size, so it is
# not a converged measure of how doping changes the binding.
small_box = 2 * a
sites = a * np.array([np.array(n) + b for n in
                      itertools.product((0, 1), repeat=3) for b in fcc])
assert abs(2 / len(sites) - la_fraction) < 1e-12
to_vacancy = [periodic_potential(p - vacancy, small_box) for p in sites]
own_images = 3 * periodic_potential(np.zeros(3), small_box)
cell_energies, adjacent_flags = [], []
for i, j in itertools.combinations(range(len(sites)), 2):
    cell_energies.append(K / eps * (
        own_images - 2 * to_vacancy[i] - 2 * to_vacancy[j]
        + periodic_potential(sites[i] - sites[j], small_box)))
    adjacent_flags.append(all(
        np.linalg.norm(sites[n] - vacancy) < r_near + 1e-6 for n in (i, j)))
cell_energies = np.array(cell_energies)
adjacent_flags = np.array(adjacent_flags)
assert adjacent_flags[np.argmin(cell_energies)]
doped_gain = cell_energies.mean() - cell_energies.min()
assert 0 < doped_gain < binding


# Statistical weights from all 16 occupations of the four near cations.
# The free La fraction is held at the film average. Binding depletes free La,
# so the association free energies are upper estimates for this model; with
# two La per vacancy conserved, they fall to about 0.45 eV.
def association_free_energy(temperature):
    weights = np.zeros(5)
    for occupied in itertools.product((0, 1), repeat=4):
        number = sum(occupied)
        points = [vacancy] + [p for p, o in zip(corners, occupied) if o]
        energy = cluster_energy(points, [2] + [-1] * number)
        weights[number] += (la_fraction**number
                            * (1 - la_fraction)**(4 - number)
                            * np.exp(-energy / (KB * temperature)))
    return KB * temperature * np.log(weights[2] / weights[0])


free_energies = []
for temperature in (T_anneal, T_use):
    value = association_free_energy(temperature)
    formula = binding + KB * temperature * np.log(
        6 * (la_fraction / (1 - la_fraction))**2)
    assert abs(value - formula) < 1e-10
    free_energies.append(value)

# Electrostatic cost of the six possible vacancy hops.
hop_costs = []
for axis in range(3):
    for sign in (-1, 1):
        step = np.zeros(3)
        step[axis] = sign * a / 2
        hop_costs.append(binding + cluster_energy(
            [vacancy + step, la1, la2], charges))
hop_costs = np.sort(hop_costs)
one_contact_loss = 8 * K / (eps * a) * (1 / np.sqrt(3) - 1 / np.sqrt(11))
assert np.allclose(hop_costs, one_contact_loss * np.array([0, 1, 1, 1, 1, 2]),
                   atol=1e-10)
field_work = 2 * (field_MV_cm * 0.1) * a / 2

# Move both La ions outward along their bonds to the vacancy.
shifted = [vacancy] + [p + outward_shift * (p - vacancy) / r_near
                       for p in (la1, la2)]
shifted_binding = -cluster_energy(shifted, charges)
assert shifted_binding < binding

print(f"lattice constant: {a:.3f} nm")
print(f"static relative permittivity: {eps:.1f} (no unit)")
print(f"Coulomb constant K: {K:.5f} eV nm")
print(f"vacancy-La distance: {r_near:.4f} nm")
print(f"La-La distance: {d_la:.4f} nm")
print(f"total vacancy-La attraction: {attraction:.4f} eV")
print(f"La-La repulsion: {repulsion:.4f} eV")
print(f"binding of the cluster: {binding:.4f} eV")
print(f"binding of the cluster: {binding * const.e:.3e} J")
print(f"gain from first La: {first_la:.4f} eV")
print(f"gain from second La: {second_la:.4f} eV")
print(f"work integral, second La: {removal_work:.4f} eV")
print(f"binding from large Ewald cell: {ewald_binding:.4f} eV")
print(f"next-best La arrangement: {next_best:.4f} eV")
print(f"second-shell distance: {r_second:.4f} nm")
print(f"best binding, both La in second shell: {second_shell_binding:.4f} eV")
print(f"cost of both La in second shell: {binding-second_shell_binding:.4f} eV")
for trial_eps in (16.0, 30.0):
    print(f"binding at permittivity {trial_eps:.0f}: {binding*eps/trial_eps:.3f} eV")
print(f"electronic relative permittivity: {eps_inf:.1f} (no unit)")
print(f"binding, electronic screening only: {binding*eps/eps_inf:.3f} eV")
for length, value in zip(screening_lengths, nonlocal_binding):
    print(f"nonlocal binding, length {length:.2f} nm: {value:.3f} eV")
print(f"outward La shift: {outward_shift:.3f} nm")
print(f"binding after outward shift: {shifted_binding:.4f} eV")
print(f"La fraction of cation sites: {la_fraction:.4f} (no unit)")
print(f"doped cell, mean minus lowest energy: {doped_gain:.3f} eV")
for name, temperature, value in zip(("anneal", "use"), (T_anneal, T_use),
                                    free_energies):
    print(f"{name} temperature: {temperature:.0f} K")
    print(f"thermal energy kT at {name}: {KB*temperature:.4f} eV")
    print(f"association free energy at {name}: {value:.3f} eV")
print(f"applied field: {field_MV_cm:.1f} MV/cm")
print(f"vacancy hop length: {a/2:.3f} nm")
print(f"field work on vacancy per hop: {field_work:.3f} eV")
print(f"hop cost, both La contacts kept: {abs(hop_costs[0]):.3f} eV")
print(f"hop cost, one La contact lost: {hop_costs[1]:.3f} eV")
print(f"hop cost, both La contacts lost: {hop_costs[-1]:.3f} eV")
print("all good")
```

Running it gives:

```
lattice constant: 0.510 nm
static relative permittivity: 20.0 (no unit)
Coulomb constant K: 1.43996 eV nm
vacancy-La distance: 0.2208 nm
La-La distance: 0.3606 nm
total vacancy-La attraction: 1.3041 eV
La-La repulsion: 0.1996 eV
binding of the cluster: 1.1045 eV
binding of the cluster: 1.770e-19 J
gain from first La: 0.6521 eV
gain from second La: 0.4524 eV
work integral, second La: 0.4524 eV
binding from large Ewald cell: 1.1045 eV
next-best La arrangement: 0.8773 eV
second-shell distance: 0.4229 nm
best binding, both La in second shell: 0.5918 eV
cost of both La in second shell: 0.5127 eV
binding at permittivity 16: 1.381 eV
binding at permittivity 30: 0.736 eV
electronic relative permittivity: 4.5 (no unit)
binding, electronic screening only: 4.909 eV
nonlocal binding, length 0.05 nm: 1.158 eV
nonlocal binding, length 0.10 nm: 1.579 eV
outward La shift: 0.010 nm
binding after outward shift: 1.0566 eV
La fraction of cation sites: 0.0625 (no unit)
doped cell, mean minus lowest energy: 0.512 eV
anneal temperature: 900 K
thermal energy kT at anneal: 0.0776 eV
association free energy at anneal: 0.823 eV
use temperature: 358 K
thermal energy kT at use: 0.0309 eV
association free energy at use: 0.993 eV
applied field: 2.0 MV/cm
vacancy hop length: 0.255 nm
field work on vacancy per hop: 0.102 eV
hop cost, both La contacts kept: 0.000 eV
hop cost, one La contact lost: 0.312 eV
hop cost, both La contacts lost: 0.623 eV
all good
```
